## Ambipolar diffusion in a late, isothermal oxygen afterglow

Electrons and positive ions that diffuse through a gas without carrying a net current share a single flux. The space-charge field that enforces this can be eliminated, and the pair then obeys one diffusion equation. The derivation below finds the field and the common diffusion coefficient, first for separate electron and ion temperatures and then for equal ones.

### Premises and conventions

The plasma fills the slab $-L/2<x<L/2$ between two identical plane walls at the same potential. All quantities depend on $x$ and time $t$ only. The premises are:

1. The charged particles are electrons, with charge $-e$, and O$_2^+$ ions, with charge $+e$, where $e>0$. There are no negative ions.
2. The discharge is off. Ionization, attachment and recombination in the volume are neglected.
3. The neutral gas is at rest and uniform. There is no magnetic field.
4. The temperatures $T_e$ and $T_i$ are uniform and constant, and each species has the scalar pressure $p_s=n_skT_s$, with $s=e,i$.
5. Collisions with the gas exert the friction force $-m_s\nu_s n_su_s$ per unit volume on species $s$. This defines the momentum-transfer frequency $\nu_s$, taken as uniform and constant. Friction between electrons and ions is neglected.
6. Inertia is neglected in the momentum balances.
7. The plasma is quasineutral: $n_i=n_e=n$ may be used in the transport equations.
8. The densities are even in $x$.

The flux is $\Gamma_s=n_su_s$, positive toward larger $x$, and $E$ is the $x$ component of the electric field.

### From momentum balance to drift and diffusion

With charge $q_s$, the momentum balance of species $s$ is

$$
m_sn_s\left(\frac{\partial u_s}{\partial t}+u_s\frac{\partial u_s}{\partial x}\right)
=q_sn_sE-\frac{\partial p_s}{\partial x}-m_s\nu_sn_su_s .
$$

Premise 6 removes the left side. Since $T_s$ is uniform, $\partial p_s/\partial x=kT_s\,\partial n_s/\partial x$. Solving for the flux gives

$$
\Gamma_s=\frac{q_s}{m_s\nu_s}n_sE-\frac{kT_s}{m_s\nu_s}\frac{\partial n_s}{\partial x}.
$$

Define the positive mobilities and the diffusion coefficients by

$$
\mu_s=\frac{e}{m_s\nu_s},\qquad D_s=\frac{kT_s}{m_s\nu_s}.
$$

Their ratio is the Einstein relation, $D_s/\mu_s=kT_s/e$. With $n_i=n_e=n$ the two fluxes become

$$
\Gamma_i=\mu_inE-D_i\frac{\partial n}{\partial x},\qquad
\Gamma_e=-\mu_enE-D_e\frac{\partial n}{\partial x}. \tag{1}
$$

The drift terms have opposite signs because the charges do. The diffusion terms have the same sign because both species move down the density gradient.

### Why the fluxes are equal

Without volume sources or losses, each species satisfies

$$
\frac{\partial n_s}{\partial t}+\frac{\partial\Gamma_s}{\partial x}=0 .
$$

Subtracting the electron equation from the ion equation and using $n_i=n_e$ gives

$$
\frac{\partial}{\partial x}(\Gamma_i-\Gamma_e)=0 .
$$

Quasineutrality therefore makes the flux difference uniform in $x$; it does not by itself make it zero. The symmetry of the slab supplies the missing condition. The densities are even in $x$, and the potential is even because the walls are identical and at the same potential. Hence $E$ and $\partial n/\partial x$ are odd, and by (1) both fluxes are odd and vanish at $x=0$. A uniform difference that vanishes at one point vanishes everywhere:

$$
\Gamma_i=\Gamma_e=\Gamma. \tag{2}
$$

### The ambipolar field

Inserting (1) in (2) gives

$$
\mu_inE-D_i\frac{\partial n}{\partial x}
=-\mu_enE-D_e\frac{\partial n}{\partial x}.
$$

Collecting the field terms on the left and the gradient terms on the right,

$$
(\mu_i+\mu_e)nE=(D_i-D_e)\frac{\partial n}{\partial x},
$$

and therefore

$$
\boxed{E=\frac{D_i-D_e}{\mu_i+\mu_e}\,\frac1n\frac{\partial n}{\partial x}} \tag{3}
$$

If $D_e>D_i$, the field points down the density gradient. By (1), the ions then drift down the gradient and the electrons up it.

### The ambipolar diffusion coefficient

Substituting (3) in the ion flux gives

$$
\begin{aligned}
\Gamma&=\left[\frac{\mu_i(D_i-D_e)}{\mu_i+\mu_e}-D_i\right]\frac{\partial n}{\partial x}\\
&=\frac{\mu_iD_i-\mu_iD_e-\mu_iD_i-\mu_eD_i}{\mu_i+\mu_e}\,\frac{\partial n}{\partial x}\\
&=-\frac{\mu_iD_e+\mu_eD_i}{\mu_i+\mu_e}\,\frac{\partial n}{\partial x}.
\end{aligned}
$$

Thus $\Gamma=-D_a\,\partial n/\partial x$ with

$$
\boxed{D_a=\frac{\mu_iD_e+\mu_eD_i}{\mu_i+\mu_e}} \tag{4}
$$

This is a weighted mean of $D_i$ and $D_e$ with positive weights, so it lies between them. The larger weight belongs to the diffusion coefficient of the less mobile species.

The sum of the two momentum balances gives the same result without solving for the field. The electric forces $+enE$ and $-enE$ cancel, which leaves

$$
0=-k(T_e+T_i)\frac{\partial n}{\partial x}-(m_i\nu_i+m_e\nu_e)\Gamma,
\qquad
D_a=\frac{k(T_e+T_i)}{m_i\nu_i+m_e\nu_e}. \tag{5}
$$

The combined pressure of both species drives the flow against their combined friction. To see that (5) agrees with (4), put $D_s=\mu_skT_s/e$ in (4), which gives

$$
D_a=\frac{\mu_i\mu_e}{\mu_i+\mu_e}\,\frac{k(T_e+T_i)}{e},
$$

and use $1/\mu_i+1/\mu_e=(m_i\nu_i+m_e\nu_e)/e$.

In more than one dimension, the same algebra holds with $\partial/\partial x$ replaced by $\nabla$, provided that zero net current density, $\boldsymbol\Gamma_i=\boldsymbol\Gamma_e$, is taken as a premise.

### Mobile electrons and equal temperatures

Let $r=\mu_i/\mu_e=m_e\nu_e/(m_i\nu_i)$. The Einstein relations turn (4) and (3) into

$$
D_a=D_i\,\frac{1+T_e/T_i}{1+r},\qquad
E=-\frac{k}{e}\,\frac{T_e-rT_i}{1+r}\,\frac1n\frac{\partial n}{\partial x}. \tag{6}
$$

For $r\ll1$ and $rT_i\ll T_e$ these reduce to

$$
D_a\simeq D_i\left(1+\frac{T_e}{T_i}\right),\qquad
E\simeq-\frac{kT_e}{e}\,\frac1n\frac{\partial n}{\partial x}.
$$

The short form of $D_a$ exceeds the full one by the fraction $r$, since their ratio is $1+r$.

In the isothermal afterglow $T_e=T_i=T$, and (6) becomes

$$
D_a=\frac{2D_i}{1+r},\qquad
E=-A\,\frac{kT}{e}\,\frac1n\frac{\partial n}{\partial x},\qquad
A=\frac{1-r}{1+r}. \tag{7}
$$

The factor 2 has a direct reading. The ion drift flux is $\mu_inE=-AD_i\,\partial n/\partial x$, and for $r\ll1$ it equals the ion diffusion flux to leading order. The field then doubles the ion flux. For the electrons, drift and diffusion nearly cancel. Their sum is

$$
-(1-A)D_e\frac{\partial n}{\partial x}
=-\frac{2r}{1+r}D_e\frac{\partial n}{\partial x}
=-\frac{2D_i}{1+r}\frac{\partial n}{\partial x},
$$

where the last step uses $D_i=rD_e$, valid at equal temperatures.

### Decay of the afterglow

Putting $\Gamma=-D_a\,\partial n/\partial x$ in the continuity equation, with $D_a$ uniform, gives

$$
\frac{\partial n}{\partial t}=D_a\frac{\partial^2n}{\partial x^2}.
$$

Take $n=0$ at $x=\pm L/2$ as the boundary condition, and let $\kappa=\pi/L$. The even solutions are sums of the modes

$$
\cos[(2j+1)\kappa x]\,e^{-(2j+1)^2t/\tau},\qquad
\tau=\frac{1}{\kappa^2D_a}=\frac{L^2}{\pi^2D_a},\qquad j=0,1,2,\ldots
$$

The amplitude of the $j=0$ mode is positive, because it is proportional to the integral of the initial density times $\cos\kappa x$, which is positive inside the slab. Relative to this mode, the next one decays as $e^{-8t/\tau}$ and the others decay faster. The late density is therefore

$$
n(x,t)=n_c(t)\cos\kappa x,\qquad n_c(t)=n_c(0)e^{-t/\tau}. \tag{8}
$$

A particle count confirms $\tau$. Per unit wall area the slab holds $2n_cL/\pi$ pairs, and the two walls together receive $2D_an_c\pi/L$ pairs per unit time. The quotient is $L^2/(\pi^2D_a)$.

From (7) and (8), $(1/n)\,\partial n/\partial x=-\kappa\tan\kappa x$, so

$$
E(x)=A\frac{kT}{e}\kappa\tan\kappa x,\qquad
\phi(x)-\phi(0)=-\int_0^xE\,dx'=A\frac{kT}{e}\ln\cos\kappa x. \tag{9}
$$

The density decays, but the field of the late mode is constant in time because it depends on the relative gradient.

### Consistency of the premises

Quasineutrality does not mean $\partial E/\partial x=0$. Gauss's law, $\partial E/\partial x=e(n_i-n_e)/\varepsilon_0$, gives the small charge excess that sustains the field. Differentiating (9) and dividing by $n=n_c\cos\kappa x$,

$$
\delta(x,t)=\frac{n_i-n_e}{n}
=A\,\frac{\kappa^2\lambda^2}{\cos^3\kappa x},\qquad
\lambda^2=\frac{\varepsilon_0kT}{e^2n_c(t)}. \tag{10}
$$

Quasineutrality requires $|\delta|\ll1$. By (10), $\delta$ grows without bound toward the walls, so the solution describes the interior and not the layer next to a wall. At a fixed point $\delta$ also grows as $e^{t/\tau}$, because $\lambda^2$ is proportional to $1/n_c$. The ambipolar description thus ends when the density has become too low.

Inertia can be checked in the same way. The common velocity $u=\Gamma/n=D_a\kappa\tan\kappa x$ is constant in time, so the ratio of inertia to friction for species $s$ is

$$
\frac{u\,\partial u/\partial x}{\nu_su}
=\frac{D_a\kappa^2}{\nu_s\cos^2\kappa x}
=\frac{1}{\nu_s\tau\cos^2\kappa x}. \tag{11}
$$

### Numerical illustration

Consider oxygen at $T=$ 300 K and a pressure of 100 Pa between walls 4 cm apart. At $t=0$ the late mode has the mid-plane density $n_c(0)=$ 10⁷ cm$^{-3}$. The ion mass is set to 32 amu. The collision frequencies are modeled as $\nu_s=K_sN$, where $N$ is the gas density, with the assumed coefficients $K_i=$ 5 × 10⁻¹⁰ cm$^3$/s and $K_e=$ 5 × 10⁻⁹ cm$^3$/s. The results below belong to this model.

The ideal-gas law gives $N=p/(kT)=$ 2.41 × 10¹⁶ cm$^{-3}$. The collision frequencies are then $\nu_i=$ 1.21 × 10⁷ s$^{-1}$ and $\nu_e=$ 1.21 × 10⁸ s$^{-1}$. The definitions of the transport coefficients and equation (4) yield:

| Quantity | Ions | Electrons |
|---|---|---|
| Mobility, m$^2$/(V s) | 0.250 | 1460 |
| Free diffusion coefficient, cm$^2$/s | 64.6 | 3.77 × 10⁵ |
| Ambipolar diffusion coefficient, cm$^2$/s | 129 | 129 |

The mobility ratio is $r=$ 1.71 × 10⁻⁴, which is also the fraction by which $2D_i$ exceeds $D_a$. The decay time is $\tau=$ 12.6 ms.

Halfway between the mid-plane and a wall, at $x=L/4$, equation (9) gives an outward field of 2.03 V/m. The potential there is 8.96 mV below that of the mid-plane.

At the same point and at $t=0$, the relative charge excess (10) is $\delta=$ 0.00249, and the ratio (11) for the ions is 1.32 × 10⁻⁵. It is smaller still for the electrons, since $\nu_e>\nu_i$. Both premises are therefore consistent with the solution at this point. The excess $\delta$ reaches one tenth at a distance of 2.65 mm from each wall at $t=0$, and at $x=L/4$ it reaches one tenth after 46.4 ms.